# Van Dort Gap Widening and Triangular-Well Subbands at MOS Threshold: a program that tests the result

```python
"""Van Dort gap widening against triangular-well subbands at MOS threshold.

Result under test: D = (13/9) beta (eps/(4 k T))^(1/3) F^(2/3) lowers the
intrinsic density by exp(-D/2kT). The threshold shift depends on the mid-gap
convention: band bending rises by about D/2q (mid-gap reading) or D/q
(one-sided reading). Both are compared with a two-ladder subband sum.
F: surface field, V/m; psi: band bending, V; phi_t = kT/q, V;
level energies are in eV above the conduction edge at the surface.
Threshold: sheet density equal to the classical one at psi = 2 phi_F.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros

q, k, hbar, m0 = const.e, const.k, const.hbar, const.m_e
eps_si, eps_ox = 11.7 * const.epsilon_0, 3.9 * const.epsilon_0
m_long, m_trans, m_hole, m_oxide = 0.916, 0.19, 1.0, 0.5
gap_eV, barrier_eV = 1.12, 3.1
beta = 4.1e-10          # eV m, calibration constant of the published model
t_ox, doping, temp = 3e-9, 1e24, 300.0
# each ladder: normal mass, valley count times in-plane density-of-states mass
ladders = ((m_long, 2 * m_trans), (m_trans, 4 * np.sqrt(m_long * m_trans)))
airy = -ai_zeros(60)[0]


def band_densities(T):
    unit = (m0 * k * T / (2 * np.pi * hbar**2))**1.5
    return 12 * unit * np.sqrt(m_long * m_trans**2), 2 * unit * m_hole**1.5


def intrinsic(T, gap=gap_eV):
    nc, nv = band_densities(T)
    return np.sqrt(nc * nv) * np.exp(-gap * q / (2 * k * T))


def surface_field(psi, NA, T):
    return np.sqrt(2 * q * NA * (psi - k * T / q) / eps_si)


def well_levels(F, mass, zeros=airy):
    return zeros * (hbar**2 / (2 * mass * m0))**(1/3) * (q * F)**(2/3) / q


def subband_sum(level_sets, T):
    total = 0.0
    for (_, dos_mass), levels in zip(ladders, level_sets):
        total += dos_mass * np.sum(np.exp(-levels * q / (k * T)))
    return total * m0 * k * T / (np.pi * hbar**2)


def subband_shift(F, T, zeros=airy):
    phi = k * T / q
    sets = [well_levels(F, mass, zeros) for mass, _ in ladders]
    return phi * np.log(band_densities(T)[0] * phi / F / subband_sum(sets, T))


def level_part(F, T):
    return beta * (eps_si / (4 * k * T))**(1/3) * F**(2/3)


def widening(F, T):
    return 13 / 9 * level_part(F, T)


shift_models = {
    "well": subband_shift,
    "midgap": lambda F, T: widening(F, T) / 2,
    "onesided": widening,
}


def classical_threshold(NA, T, gap=gap_eV):
    psi = 2 * k * T / q * np.log(NA / intrinsic(T, gap))
    return psi, surface_field(psi, NA, T)


def solve_threshold(model, NA, T, gap=gap_eV):
    psi_cl, F_cl = classical_threshold(NA, T, gap)
    path = [psi_cl]
    for _ in range(60):
        F = surface_field(path[-1], NA, T)
        path.append(psi_cl + k * T / q * np.log(F / F_cl)
                    + shift_models[model](F, T))
        if abs(path[-1] - path[-2]) < 1e-12:
            return path[-1], path
    raise RuntimeError("fixed-point iteration did not settle")


def gate_voltage(psi, NA, T):
    return psi + eps_si * surface_field(psi, NA, T) * t_ox / eps_ox


def threshold_shift(model, NA, T, gap=gap_eV):
    psi_cl, _ = classical_threshold(NA, T, gap)
    psi, _ = solve_threshold(model, NA, T, gap)
    return gate_voltage(psi, NA, T) - gate_voltage(psi_cl, NA, T)


step = 2e-11


def grid_matrix(F, mass, curvature=0.0, oxide=False):
    """Finite-difference Hamiltonian in eV; curvature in V/m^2."""
    first = -int(round(t_ox / step)) + 1 if oxide else 1
    index = np.arange(first, 1250)
    z = index * step
    potential = F * z - curvature * z**2
    if oxide:
        tilted = barrier_eV + eps_si * F / eps_ox * z
        potential = np.where(index < 0, tilted, potential)
        potential[index == 0] = barrier_eV / 2
    half = np.append(index - 0.5, index[-1] + 0.5)
    masses = np.where(half > 0, mass, m_oxide)
    hop = hbar**2 / (2 * m0 * masses * step**2 * q)
    return z, hop[:-1] + hop[1:] + potential, -hop[1:-1]


def grid_levels(F, mass, curvature=0.0, oxide=False):
    _, diagonal, off = grid_matrix(F, mass, curvature, oxide)
    return eigh_tridiagonal(diagonal, off, eigvals_only=True,
                            select="v", select_range=(-0.5, 0.65))


phi_t = k * temp / q
nc, nv = band_densities(temp)
ni = intrinsic(temp)
psi_cl, F_cl = classical_threshold(doping, temp)
sheet_target = ni**2 / doping * np.exp(psi_cl / phi_t) * phi_t / F_cl
results = {name: solve_threshold(name, doping, temp) for name in shift_models}
shifts = {name: threshold_shift(name, doping, temp) for name in shift_models}
psi_well = results["well"][0]
F_well = surface_field(psi_well, doping, temp)
F_mid = surface_field(results["midgap"][0], doping, temp)

# Depletion field: integrate Poisson's equation outward from the neutral bulk.
debye_nm = np.sqrt(eps_si * phi_t / (q * doping)) * 1e9
poisson = solve_ivp(
    lambda z, y: [y[1], q * doping / eps_si * 1e-18
                  * (1 - np.exp(-y[0] / phi_t))],
    (0, 56), [1e-4, 1e-4 / debye_nm], rtol=1e-9, atol=1e-12)
psi_end, slope_end = poisson.y[:, -1]
assert psi_end > 0.5
assert abs(slope_end * 1e9 / surface_field(psi_end, doping, temp) - 1) < 1e-3


# Classical sheet density with holes and electrons both in the exact field.
def exact_integrand(psi):
    electrons = phi_t * np.exp((psi - psi_cl) / phi_t)
    F = np.sqrt(2 * q * doping / eps_si * (psi - phi_t + electrons))
    return ni**2 / doping * np.exp(psi / phi_t) / F


sheet_exact = quad(exact_integrand, 0.3, psi_cl, points=[psi_cl - 0.1])[0]
assert abs(sheet_exact / sheet_target - 1) < 0.03

# Airy levels, centroid and field exponent against the discretized equation.
for mass, _ in ladders:
    numeric = grid_levels(F_well, mass)[:3]
    assert np.max(np.abs(numeric - well_levels(F_well, mass)[:3])) < 3e-4
z, diagonal, off = grid_matrix(F_well, m_long)
ground, wave = eigh_tridiagonal(diagonal, off, select="i", select_range=(0, 0))
weight = wave[:, 0]**2
E0 = well_levels(F_well, m_long)[0]
centroid = 2 * E0 / (3 * F_well)
assert abs(np.sum(z * weight) / centroid - 1) < 2e-3
ratios = [grid_levels(F, m_long)[0] / level_part(F, temp)
          for F in (4e7, 6e7, 9e7)]
assert max(ratios) / min(ratios) - 1 < 2e-3
beta_implied = beta * E0 / level_part(F_well, temp)
assert abs(beta_implied / beta - 1) < 0.10

# Moving the inversion charge: integrate the field of both distributions.
displacement = centroid - phi_t / F_well
classical_weight = np.exp(-z * F_well / phi_t)
classical_weight /= classical_weight.sum()
bending = [q * sheet_target / eps_si * step
           * np.sum(1 - np.cumsum(w)) for w in (weight, classical_weight)]
displacement_voltage = q * sheet_target * displacement / eps_si
assert abs((bending[0] - bending[1]) / displacement_voltage - 1) < 0.03


# Effective intrinsic density from neutrality with Fermi-Dirac integrals.
def band_filling(density, distance):
    value = quad(lambda x: np.sqrt(x) / (1 + np.exp(x + distance / phi_t)),
                 0, 50, epsabs=0, epsrel=1e-10, limit=200)[0]
    return density * 2 / np.sqrt(np.pi) * value


def neutral_density(gap):
    level = brentq(lambda e: np.log(band_filling(nc, gap - e)
                                    / band_filling(nv, e)), 0.3, gap - 0.3)
    return band_filling(nc, gap - level)


D_mid = widening(F_mid, temp)
ni_eff = ni * np.exp(-D_mid / (2 * phi_t))
assert abs(neutral_density(gap_eV + D_mid) / ni_eff - 1) < 1e-5
hole_distance = 0.5
drop = (band_filling(nc, gap_eV + D_mid - hole_distance)
        / band_filling(nc, gap_eV - hole_distance))
assert abs(drop / np.exp(-D_mid / phi_t) - 1) < 1e-5

# Many-level limit: classical gas minus the layer emptied by a hard wall.
F_low = 2e5
deficit = sum(share * np.sqrt(np.pi) / 2 * hbar / np.sqrt(2 * m * m0 * k * temp)
              for share, m in ((1/3, m_long), (2/3, m_trans)))
many_zeros = -ai_zeros(2000)[0]
low_ratio = np.exp(-subband_shift(F_low, temp, many_zeros) / phi_t)
low_expected = 1 - deficit * F_low / phi_t
assert abs(low_ratio - low_expected) < 1e-3


# Root searches on integrated densities check the fixed-point solutions.
def van_dort_sheet(psi_s, reading):
    F = surface_field(psi_s, doping, temp)
    reduced = ni * np.exp(-widening(F, temp) / (2 * phi_t))

    def density(x):
        psi = psi_s - phi_t * x
        if reading == "midgap":
            return reduced * np.exp((psi - psi_cl / 2) / phi_t)
        return reduced**2 / (doping * np.exp(-psi / phi_t))

    scale = density(0.0)
    integral = quad(lambda x: density(x) / scale, 0, 40, epsrel=1e-10)[0]
    return integral * scale * phi_t / F


for reading in ("midgap", "onesided"):
    root = brentq(lambda p: np.log(van_dort_sheet(p, reading) / sheet_target),
                  psi_cl - 0.05, psi_cl + 0.4)
    assert abs(root - results[reading][0]) < 1e-6


def fermi_sheet(psi):
    F = surface_field(psi, doping, temp)
    fermi = psi - phi_t * np.log(nc * doping / ni**2)
    total = sum(dos * np.sum(np.log1p(np.exp((fermi - well_levels(F, m))
                                             / phi_t)))
                for m, dos in ladders)
    return total * m0 * k * temp / (np.pi * hbar**2)


psi_fermi = brentq(lambda p: np.log(fermi_sheet(p) / sheet_target),
                   psi_cl - 0.05, psi_cl + 0.4)
assert abs(psi_fermi - psi_well) < 1e-3

gain = 1 + q * doping / F_cl * t_ox / eps_ox
assert abs(gain * (psi_well - psi_cl) / shifts["well"] - 1) < 0.02

# Doping range over which the two readings are judged.
sweep = []
for NA in (1e23, 3e23, 1e24, 3e24):
    row = [threshold_shift(name, NA, temp) for name in shift_models]
    sweep.append((NA, classical_threshold(NA, temp)[1], *row))
    assert abs(row[1] / row[0] - 1) < 0.25
    assert row[2] / row[0] > 1.6

# Sizes of neglected effects, at the field of the quantum threshold.
delta_well = subband_shift(F_well, temp)
curvature = q * doping / (2 * eps_si)
curved_sum = subband_sum([grid_levels(F_well, m, curvature)
                          for m, _ in ladders], temp)
curved_classical = nc * quad(
    lambda x: np.exp(-(F_well * x * 1e-9 - curvature * x**2 * 1e-18) / phi_t),
    0, 25, epsrel=1e-10)[0] * 1e-9
curvature_change = phi_t * np.log(curved_classical / curved_sum) - delta_well
open_levels = [grid_levels(F_well, m, oxide=True) for m, _ in ladders]
closed_levels = [grid_levels(F_well, m) for m, _ in ladders]
oxide_change = -phi_t * np.log(subband_sum(open_levels, temp)
                               / subband_sum(closed_levels, temp))
lowering = [a[0] - b[0] for a, b in zip(closed_levels, open_levels)]
kappa = np.sqrt(2 * m_oxide * m0 * q * (barrier_eV - E0)) / hbar
leak_estimate = F_well * m_oxide / (m_long * kappa)
assert abs(lowering[0] / leak_estimate - 1) < 0.20
F_self = F_well + q * sheet_target / (2 * eps_si)
self_change = subband_shift(F_self, temp) - delta_well
narrow_change = threshold_shift("well", doping, temp, gap_eV - 0.03) \
    - shifts["well"]
gate_doping = 1e26
gate_change = eps_si * (F_well**2 - F_cl**2) / (2 * q * gate_doping)
F_oxide = eps_si * F_well / eps_ox
action = quad(lambda x: np.sqrt(2 * m_oxide * m0 * q
              * (barrier_eV - E0 - F_oxide * x * 1e-9)) / hbar * 1e-9,
              0, t_ox * 1e9)[0]
attempt = q * F_well / (2 * np.sqrt(2 * m_long * m0 * E0 * q))
leakage = q * sheet_target * attempt * np.exp(-2 * action)

print(f"Doping {doping*1e-6:.1e} cm^-3; oxide {t_ox*1e9:.1f} nm; T {temp:.0f} K")
print(f"Masses long/trans/hole/oxide {m_long} {m_trans} {m_hole} {m_oxide} m0")
print(f"Relative permittivity Si {eps_si/const.epsilon_0:.1f},"
      f" oxide {eps_ox/const.epsilon_0:.1f}")
print(f"Gap {gap_eV:.2f} eV; oxide barrier {barrier_eV:.1f} eV")
print(f"van Dort beta {beta*100:.2e} eV cm; kT {phi_t*1e3:.3f} meV")
print(f"Nc {nc*1e-6:.3e}, Nv {nv*1e-6:.3e}, n_i {ni*1e-6:.3e} cm^-3")
print(f"Classical threshold bending {psi_cl*1e3:.2f} mV")
print(f"Classical threshold field {F_cl*1e-8:.4f} MV/cm")
print(f"Classical V_T - V_FB {gate_voltage(psi_cl, doping, temp)*1e3:.1f} mV")
print(f"Threshold sheet density {sheet_target*1e-4:.3e} cm^-2")
print(f"Exact/simple classical sheet ratio {sheet_exact/sheet_target:.4f}")
print(f"Field at subband threshold {F_well*1e-8:.4f} MV/cm")
for label, (mass, _) in zip(("Lower", "Upper"), ladders):
    e = well_levels(F_well, mass)[:3] * 1e3
    print(f"{label} ladder levels {e[0]:.2f} {e[1]:.2f} {e[2]:.2f} meV")
print(f"Grid ground level {ground[0]*1e3:.2f} meV; E0/kT {E0/phi_t:.3f}")
print(f"Implied beta at 300 K {beta_implied*100:.3e} eV cm")
print(f"Centroid: ground {centroid*1e9:.3f} nm,"
      f" classical {phi_t/F_well*1e9:.3f} nm")
print(f"(qF dz)/E0 {F_well*displacement/E0:.4f}; 4/9 = {4/9:.4f}")
print(f"Ground-subband displacement voltage {displacement_voltage*1e3:.3f} mV")
print(f"Subband equivalent shift at this field {delta_well*1e3:.2f} mV")
print(f"State-count part, shift minus E0/q {(delta_well-E0)*1e3:.2f} mV")
print(f"Low-field sheet ratio: sum {low_ratio:.5f}, wall {low_expected:.5f}")
print(f"Field at mid-gap van Dort threshold {F_mid*1e-8:.4f} MV/cm")
print(f"There: level part {level_part(F_mid, temp)*1e3:.2f} meV,"
      f" widening D {D_mid*1e3:.2f} meV")
print(f"Effective n_i {ni_eff*1e-6:.3e} cm^-3; ratio {ni_eff/ni:.5f}")
iterates = [(p - psi_cl) * 1e3 for p in results["midgap"][1][1:5]]
print("Mid-gap bending-shift iterates "
      + " ".join(f"{value:.4f}" for value in iterates) + " mV")
print(f"Gate gain 1+Cd/Cox {gain:.4f}")
for name in shift_models:
    print(f"{name}: bending shift {(results[name][0]-psi_cl)*1e3:.2f} mV,"
          f" V_T shift {shifts[name]*1e3:.2f} mV")
print("Sweep: N_A cm^-3, F_cl MV/cm, V_T shifts well/midgap/onesided mV")
for NA, F, a, b, c in sweep:
    print(f"{NA*1e-6:.1e} {F*1e-8:.4f} {a*1e3:.2f} {b*1e3:.2f} {c*1e3:.2f}")
hot = [threshold_shift(name, doping, 400.0) * 1e3 for name in shift_models]
print(f"400 K V_T shifts well/midgap/onesided"
      f" {hot[0]:.2f} {hot[1]:.2f} {hot[2]:.2f} mV")
print(f"Curvature changes bending shift by {curvature_change*1e3:.2f} mV")
print(f"Oxide penetration changes it by {oxide_change*1e3:.2f} mV")
print(f"Penetration lowers ladder minima {lowering[0]*1e3:.2f}"
      f" and {lowering[1]*1e3:.2f} meV")
print(f"Rough self-field estimate, half the sheet field added: {self_change*1e3:.3f} mV")
print(f"Fermi filling in the quantum layer alone raises its bending by {(psi_fermi-psi_well)*1e3:.3f} mV")
print(f"30 meV gap narrowing changes V_T shift {narrow_change*1e3:.2f} mV")
print(f"Gate depletion, {gate_doping*1e-6:.0e} cm^-3, adds"
      f" {gate_change*1e3:.2f} mV to V_T shift")
print(f"Oxide field {F_oxide*1e-8:.3f} MV/cm")
print(f"WKB gate leakage estimate, all electrons in the ground level: {leakage*1e-4:.1e} A/cm^2")
print("no test failed")
```

Output:

```
Doping 1.0e+18 cm^-3; oxide 3.0 nm; T 300 K
Masses long/trans/hole/oxide 0.916 0.19 1.0 0.5 m0
Relative permittivity Si 11.7, oxide 3.9
Gap 1.12 eV; oxide barrier 3.1 eV
van Dort beta 4.10e-08 eV cm; kT 25.852 meV
Nc 2.738e+19, Nv 2.509e+19, n_i 1.025e+10 cm^-3
Classical threshold bending 951.12 mV
Classical threshold field 0.5350 MV/cm
Classical V_T - V_FB 1432.6 mV
Threshold sheet density 4.832e+10 cm^-2
Exact/simple classical sheet ratio 1.0076
Field at subband threshold 0.5587 MV/cm
Lower ladder levels 118.40 207.00 279.55 meV
Upper ladder levels 200.01 349.70 472.25 meV
Grid ground level 118.39 meV; E0/kT 4.580
Implied beta at 300 K 4.397e-08 eV cm
Centroid: ground 1.413 nm, classical 0.463 nm
(qF dz)/E0 0.4483; 4/9 = 0.4444
Ground-subband displacement voltage 0.710 mV
Subband equivalent shift at this field 82.83 mV
State-count part, shift minus E0/q -35.57 mV
Low-field sheet ratio: sum 0.98451, wall 0.98437
Field at mid-gap van Dort threshold 0.5578 MV/cm
There: level part 110.27 meV, widening D 159.29 meV
Effective n_i 4.710e+08 cm^-3; ratio 0.04593
Mid-gap bending-shift iterates 77.4527 80.5953 80.7187 80.7236 mV
Gate gain 1+Cd/Cox 1.2602
well: bending shift 83.95 mV, V_T shift 105.32 mV
midgap: bending shift 80.72 mV, V_T shift 101.29 mV
onesided: bending shift 165.78 mV, V_T shift 207.14 mV
Sweep: N_A cm^-3, F_cl MV/cm, V_T shifts well/midgap/onesided mV
1.0e+17 0.1579 32.41 38.47 77.95
3.0e+17 0.2830 57.19 60.05 122.15
1.0e+18 0.5350 105.32 101.29 207.14
3.0e+18 0.9546 186.55 170.83 351.24
400 K V_T shifts well/midgap/onesided 97.52 90.33 184.59 mV
Curvature changes bending shift by -2.26 mV
Oxide penetration changes it by -8.48 mV
Penetration lowers ladder minima 4.84 and 22.56 meV
Rough self-field estimate, half the sheet field added: 0.422 mV
Fermi filling in the quantum layer alone raises its bending by 0.108 mV
30 meV gap narrowing changes V_T shift -0.86 mV
Gate depletion, 1e+20 cm^-3, adds 0.84 mV to V_T shift
Oxide field 1.676 MV/cm
WKB gate leakage estimate, all electrons in the ground level: 5.0e-11 A/cm^2
no test failed
```
